# The exchange-correlation force as the divergence of a symmetric stress

## Comments on the general statement

**What is claimed, and on what premises.** Hartree atomic units are used, and repeated Cartesian indices are summed. $N$ electrons move in a local potential $v(\mathbf r,t)$, without a magnetic field, and interact through a central potential $w(s)$, where $s$ is their distance. The wave function is smooth enough for the derivatives below and decays fast enough for surface terms at infinity to vanish. A Kohn-Sham (KS) system with the same density $n(\mathbf r,t)$ is assumed to exist. Its potential is $v_{\rm KS}=v+v_{\rm H}+v_{\rm xc}$, with the Hartree term $v_{\rm H}=\int d^3r'\,w(|\mathbf r-\mathbf r'|)\,n(\mathbf r',t)$. The claim is

$$\partial_\mu(n\,\partial_\mu v_{\rm xc})=\partial_\mu\partial_\nu P^{\rm xc}_{\mu\nu},\qquad P^{\rm xc}_{\mu\nu}=T_{\mu\nu}-T^{\rm KS}_{\mu\nu}+W^{\rm xc}_{\mu\nu}.\tag{1}$$

Here $T$ and $T^{\rm KS}$ are the kinetic stresses of the two systems, and $W^{\rm xc}$ is the interaction stress of the exchange-correlation (xc) hole. Stresses are counted as momentum fluxes: a positive diagonal element is a pressure, and the force density is minus the divergence.

**Where the kinetic stress comes from.** Let $\gamma(\mathbf r,\mathbf r')$ be the spin-summed one-body density matrix, with diagonal $n$ and with the complex conjugate taken at $\mathbf r'$. The current is $j_\mu=(\partial_\mu-\partial'_\mu)\gamma/2i$ at $\mathbf r'=\mathbf r$, where $\partial'$ acts on $\mathbf r'$. In the Schrödinger equation the kinetic energy contributes $-\tfrac12(\partial_\nu+\partial'_\nu)(\partial_\nu-\partial'_\nu)\gamma$ to $i\partial_t\gamma$. On the diagonal, $\partial_\nu+\partial'_\nu$ becomes a total derivative, so

$$\partial_t j_\mu=-n\,\partial_\mu v-\partial_\nu T_{\mu\nu}+F_\mu,\tag{2}$$

$$T_{\mu\nu}=\tfrac12\left(\partial_\mu\partial'_\nu+\partial_\nu\partial'_\mu\right)\gamma\,\Big|_{\mathbf r'=\mathbf r}-\tfrac14\partial_\mu\partial_\nu n.\tag{3}$$

This tensor is symmetric. With the pair density $\rho_2$ normalised to $N(N-1)$, the interaction contributes the force density

$$F_\mu(\mathbf r)=-\int d^3s\,\frac{s_\mu}{s}\,w'(s)\,\rho_2(\mathbf r,\mathbf r-\mathbf s).\tag{4}$$

**Why the pair force is a divergence.** Replace $\mathbf s$ by $-\mathbf s$ in (4), use the symmetry of $\rho_2$ in its two arguments, and average the two forms:

$$F_\mu=\frac12\int d^3s\,\frac{s_\mu}{s}\,w'(s)\left[\rho_2(\mathbf r+\mathbf s,\mathbf r)-\rho_2(\mathbf r,\mathbf r-\mathbf s)\right].$$

The bracket is the change of $\rho_2(\mathbf r+l\mathbf s,\mathbf r-(1-l)\mathbf s)$ between $l=0$ and $l=1$. Increasing $l$ moves both electrons along $\mathbf s$, so $\partial_l$ acts on this function as $s_\nu\partial_\nu$. Hence $F_\mu=-\partial_\nu W_{\mu\nu}$, with

$$W_{\mu\nu}(\mathbf r)=-\frac12\int d^3s\,\frac{s_\mu s_\nu}{s}\,w'(s)\int_0^1dl\,\rho_2\big(\mathbf r+l\mathbf s,\mathbf r-(1-l)\mathbf s\big).\tag{5}$$

A pair contributes at the points of the segment joining its members. The factor $s_\nu$ is the direction of that segment, and $s_\mu$ is the direction of the force. For a central interaction the two are parallel, which makes $W$ symmetric.

**What "hole part" means.** The hole $n_{\rm xc}$ is defined by $\rho_2(\mathbf r,\mathbf r')=n(\mathbf r)n(\mathbf r')+n(\mathbf r)n_{\rm xc}(\mathbf r,\mathbf r')$. Each of the two products is symmetric under exchange of the positions, so the step from (4) to (5) applies to each separately. This splits $W$ into $W^{\rm H}+W^{\rm xc}$. For the first product the force (4) is $-n\,\partial_\mu v_{\rm H}$, so $n\,\partial_\mu v_{\rm H}=\partial_\nu W^{\rm H}_{\mu\nu}$.

**Why (1) carries two derivatives.** The KS system obeys (2) with $v_{\rm KS}$, with $T^{\rm KS}$ and without a pair force. Subtracting the two balances gives

$$n\,\partial_\mu v_{\rm xc}=\partial_\nu P^{\rm xc}_{\mu\nu}+\partial_t\left(j_\mu-j^{\rm KS}_\mu\right).\tag{6}$$

Equal densities and the continuity equation make $\mathbf j-\mathbf j^{\rm KS}$ divergence-free. The divergence of (6) is therefore (1). If the currents themselves agree, the xc force density $-n\,\partial_\mu v_{\rm xc}$ equals $-\partial_\nu P^{\rm xc}_{\mu\nu}$. In one dimension they do agree, because their difference is independent of position and vanishes at infinity.

**What the symmetry adds.** By continuity $\int j_\mu\,d^3r=\int r_\mu\,\partial_tn\,d^3r$, which is the same in both systems. Integrating (6) then shows that the net xc force is zero. In the torque, integration by parts turns the stress term into the integral of the antisymmetric part of $P^{\rm xc}$, which vanishes. What remains is

$$-\int d^3r\;\mathbf r\times n\nabla v_{\rm xc}=\frac{d}{dt}\int d^3r\;\mathbf r\times\left(\mathbf j^{\rm KS}-\mathbf j\right),$$

so the net xc torque is zero when the currents agree.

## Comments on a two-orbital model of H₂

**How small the model can be.** Take two electrons in a spin singlet, moving along the bond axis $x$. With a single real basis function the state is a doubly occupied orbital, which is its own KS state, and $T=T^{\rm KS}$. Two functions are thus the fewest that can give a kinetic part of $P^{\rm xc}$. Assume Gaussian orbitals on the atomic centres $x=\pm a$:

$$\phi_\pm=\sqrt{g_\pm},\qquad g_\pm(x)=g(x\mp a),\qquad g(x)=\frac{e^{-x^2}}{\sqrt\pi}.$$

Their product is $\phi_+\phi_-=Sg$, with overlap $S=e^{-a^2}$. From here on $s=x_1-x_2$ carries a sign, and $X=(x_1+x_2)/2$. The Heitler-London function is

$$\Psi=\frac{\phi_+(x_1)\phi_-(x_2)+\phi_-(x_1)\phi_+(x_2)}{\sqrt{2(1+S^2)}}=S\sqrt{\frac{2}{\pi(1+S^2)}}\;e^{-X^2-s^2/4}\cosh as.\tag{7}$$

Each stress now has the single component $xx$, so the model tests the divergence form of the force.

**Which Hamiltonian it solves.** Equation (2) was derived from the Schrödinger equation, so the potentials are chosen to make (7) an eigenstate. The attraction of the nuclei is replaced by an assumed well of unit frequency, and the electron repulsion by an assumed pair potential:

$$v(x)=\tfrac12x^2,\qquad w(s)=-as\tanh as.\tag{8}$$

The pair force $-w'(s)=a\tanh as+a^2s/\cosh^2as$ has the sign of $s$ and is repulsive. The Hamiltonian separates:

$$H=\left(-\tfrac14\partial_X^2+X^2\right)+\left(-\partial_s^2+\tfrac14s^2+w(s)\right).$$

The first bracket gives $\tfrac12$ on $e^{-X^2}$. For $\chi=e^{-s^2/4}\cosh as$, differentiation yields $\chi''/\chi=\tfrac14s^2-\tfrac12+a^2+w(s)$, so the second bracket gives $\tfrac12-a^2$. Thus $\Psi$ is an eigenstate with energy $1-a^2$, and having no node it is the ground state. All results below belong to this model.

**The two kinetic stresses.** Integrating out one electron gives

$$\gamma(x,y)=\frac{\phi_+(x)\phi_+(y)+\phi_-(x)\phi_-(y)+S\left[\phi_+(x)\phi_-(y)+\phi_-(x)\phi_+(y)\right]}{1+S^2}.$$

With the abbreviations $A=2S/(1+S^2)$, $D=\cosh 2ax+S$ and $\sigma=\sinh 2ax$, the density is

$$n=\frac{g_++g_-+2S^2g}{1+S^2}=AgD.\tag{9}$$

Inserting $\phi_\pm'=-(x\mp a)\phi_\pm$ and $g''=(4x^2-2)g$ into (3) leaves

$$T=\tfrac12n-ASa^2g.\tag{10}$$

The KS state has the doubly occupied orbital $\varphi=\sqrt{n/2}$, for which (3) becomes $T^{\rm KS}=-\tfrac14n(\ln n)''$. The derivatives needed are

$$(\ln n)'=-2x+\frac{2a\sigma}{D},\qquad\left(\frac{\sigma}{D}\right)'=\frac{2a\,(1-S^2+SD)}{D^2}.\tag{11}$$

They give $T^{\rm KS}=\tfrac12n-Aa^2g\,[S+(1-S^2)/D]$, and therefore

$$\Delta T=T-T^{\rm KS}=Aa^2(1-S^2)\,\frac{g}{D}.\tag{12}$$

This is a pressure. It is largest at the bond midpoint, where $g$ has its maximum and $D$ its minimum.

**The interaction stress is the force across a cut.** In one dimension the kernel of (5) is $|s|\,w'(|s|)$. The substitution $x_1=x+ls$, $x_2=x-(1-l)s$ has Jacobian $|s|$, and the two signs of $s$ contribute equally. Hence

$$W(x)=-\int_x^\infty dx_1\int_{-\infty}^xdx_2\;w'(x_1-x_2)\,\rho_2(x_1,x_2).\tag{13}$$

This is the mean force that electrons to the left of $x$ exert on electrons to the right. With $\rho_2=2\Psi^2$, the factor $\cosh^2as$ clears the denominators of $w'$, and the integrand becomes a sum of products:

$$-w'\rho_2=\frac{a}{1+S^2}\Big[g_+(x_1)g_-(x_2)-g_-(x_1)g_+(x_2)+4aS^2(x_1-x_2)\,g(x_1)g(x_2)\Big].$$

Write $G_\pm=\int_{-\infty}^xg_\pm(y)\,dy$. The first two terms in the bracket integrate to $(1-G_+)G_--(1-G_-)G_+=G_--G_+$. In the third, $(x_1-x_2)g(x_1)g(x_2)$ integrates to $g(x)/2$. The result is

$$W=\frac{a\left[\operatorname{erf}(x+a)-\operatorname{erf}(x-a)\right]}{2(1+S^2)}+ASa^2g.\tag{14}$$

The last term cancels against that of (10) in the sum $T+W$. Differentiating the sum gives $(T+W)'=-xn$, which is (2) for a state at rest in the well (8).

**The potential, found without any stress.** The KS equation gives $v_{\rm KS}=\varepsilon+\varphi''/2\varphi=\varepsilon+\tfrac14(\ln n)''+\tfrac18[(\ln n)']^2$. Fix the additive constant by choosing the orbital energy $\varepsilon=(1-a^2)/2$. With (11), the sum $v_{\rm Hxc}=v_{\rm H}+v_{\rm xc}=v_{\rm KS}-v$ is

$$v_{\rm Hxc}=-\frac{ax\,\sigma}{D}+\frac{a^2(1-S^2)}{2D^2}.\tag{15}$$

The second term equals $\Delta T/2n$ and is a barrier centred on the bond midpoint.

**The comparison, term by term.** Differentiate (15), use (11) and multiply by (9):

$$n\,v_{\rm Hxc}'=-Aag\,(\sigma+2aSx)-2Aa^2(1-S^2)\,g\left(\frac{x}{D}+\frac{a\sigma}{D^2}\right).\tag{16}$$

Since $g_+-g_-=2Sg\sigma$, the first term is the derivative of (14). The second is the derivative of (12). Removing $nv_{\rm H}'=(W^{\rm H})'$ from both sides leaves

$$n\,v_{\rm xc}'=(P^{\rm xc})',\qquad P^{\rm xc}=\Delta T+W-W^{\rm H},\tag{17}$$

for every $x$ and every bond length. This is (6) with equal currents, and one more derivative gives (1).

**The Hartree stress takes one quadrature.** Replacing $\rho_2$ by the product of densities in (13) gives

$$W^{\rm H}(x)=-\int_0^\infty ds\,w'(s)K(x,s),\qquad K=\int_x^{x+s}dy\,n(y)\,n(y-s).$$

By (9), the density consists of Gaussians at $ka$, $k=-1,0,1$, with weights $p_{\pm1}=1/(1+S^2)$ and $p_0=2S^2/(1+S^2)$. Completing the square in each product gives

$$K=\sum_{k,m=-1}^{1}\frac{p_kp_m}{\sqrt{8\pi}}\,e^{-[s-(k-m)a]^2/2}\left[\operatorname{erf}\frac{2x+s-(k+m)a}{\sqrt2}-\operatorname{erf}\frac{2x-s-(k+m)a}{\sqrt2}\right].$$

**The numbers.** For an assumed bond length $2a$ of 3 bohr, the overlap is 0.105. In the table $x$ is in bohr, $n$ in bohr⁻¹, the stresses in hartree/bohr and the last two columns in hartree/bohr². The column $(P^{\rm xc})'$ is the derivative of the stresses. The column $nv_{\rm xc}'$ comes from (15) and from $v_{\rm H}'=\int dy\,n(y)\,w'(x-y)$. The stresses are even in $x$, and the last two columns are odd.

| $x$ | $n$ | $\Delta T$ | $W$ | $W^{\rm H}$ | $P^{\rm xc}$ | $(P^{\rm xc})'$ | $nv_{\rm xc}'$ |
|---|---|---|---|---|---|---|---|
| 0 | 0.1300 | 0.2368 | 1.4611 | 1.5222 | 0.1757 | 0 | 0 |
| 0.5 | 0.2251 | 0.0829 | 1.3851 | 1.5139 | -0.0459 | -0.5650 | -0.5650 |
| 1.0 | 0.4402 | 0.0095 | 1.1378 | 1.4379 | -0.2906 | -0.4025 | -0.4025 |
| 1.5 | 0.5594 | 0.0006 | 0.7447 | 1.1473 | -0.4020 | 0.0061 | 0.0061 |
| 2.0 | 0.4348 | 0 | 0.3562 | 0.6478 | -0.2916 | 0.3677 | 0.3677 |

At each listed point $W^{\rm xc}=W-W^{\rm H}$ is negative, so the hole exerts a tension there.

**How to read a value of the stress.** Integrating (17) gives $-\int_x^\infty n\,v_{\rm xc}'\,dy=P^{\rm xc}(x)$: the stress at a point is the net xc force on all the density to its right. At the midpoint the kinetic pressure, 0.2368 hartree/bohr, outweighs the hole term, -0.0611 hartree/bohr. The xc force therefore pushes the two halves of the density apart, and omitting $\Delta T$ would reverse its sign. At the atomic centre $x=a$ the stress is -0.4020 hartree/bohr, so the density beyond that centre is pulled inward.

**Where the time enters.** Start from the ground state and switch on a uniform force $f(t)$, so that $v=\tfrac12x^2-f(t)x$. Let $\xi(t)$ solve $\ddot\xi+\xi=f$ with $\xi(0)=\dot\xi(0)=0$; a constant force gives $\xi=f(1-\cos t)$. Up to phases that depend on time alone, the interacting state and the KS orbital are

$$\Psi(x_1-\xi,x_2-\xi)\,e^{i\dot\xi(x_1+x_2)},\qquad\varphi(x-\xi)\,e^{i\dot\xi x}.$$

On substitution, the terms linear in the coordinates cancel by the equation for $\xi$. The pair potential is unchanged by the common shift, and the orbital solves the time-dependent KS equation with the potential $v+v_{\rm Hxc}(x-\xi)$.

Both systems carry the current $n\dot\xi$. By (3), the phase factors add the same convective flux $n\dot\xi^2$ to $T$ and to $T^{\rm KS}$, and it cancels in $\Delta T$. The quantities $W$, $W^{\rm H}$ and $v_{\rm H}$ move with the density. Hence

$$P^{\rm xc}(x,t)=P^{\rm xc}\big(x-\xi(t)\big),\qquad v_{\rm xc}(x,t)=v_{\rm xc}\big(x-\xi(t)\big),$$

with the ground-state functions on the right. Equation (17) holds at each instant and for any strength of the drive, and the table applies with $x$ measured from the moving centre $\xi(t)$.